## Viscous electron flow from the Boltzmann equation

### Premises and conventions

Electrons carry charge $-e$ with $e>0$. They occupy one isotropic band $\varepsilon(p)$ in $d=2$ or $d=3$ dimensions, without a magnetic field. At the Fermi surface the momentum is $\mathbf p=p_F\hat{\mathbf n}$ and the group velocity is $v_F\hat{\mathbf n}$, where $\hat{\mathbf n}$ is a unit vector. The mass that enters the flow equation is defined as

$$m=\frac{p_F}{v_F}.$$

This definition also applies to a linear band. The further premises are:

1. The gas is degenerate, and the leading order in $k_BT/E_F$ is kept, with $E_F$ measured from the band edge.
2. The field $\mathbf E$ and the departure from equilibrium are small, and first order is kept. $\mathbf E$ includes the field of the electrons' own density variation.
3. Collisions are local, conserve particle number and are invariant under rotations and reflections.
4. Electron-electron collisions conserve total momentum. All collisions that do not are called momentum-relaxing.
5. The flow varies over a length $L$ and at a frequency $\omega$ such that $v_F^2\tau_2\tau_3/L^2\ll1$ and $\omega\tau_2\ll1$, where $\tau_2$ and $\tau_3$ are the relaxation times of the second and third angular harmonics.

### Linearised kinetic equation

The Boltzmann equation reads

$$\partial_t f+\mathbf V\cdot\nabla f-e\mathbf E\cdot\nabla_{\mathbf p}f=\mathcal C[f],\qquad \mathbf V=\nabla_{\mathbf p}\varepsilon .$$

Write

$$f=f_0(\varepsilon)+\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\chi(\mathbf r,\hat{\mathbf n},t).$$

Here $\chi$ is the local displacement of the Fermi energy in the direction $\hat{\mathbf n}$. The factor $-\partial f_0/\partial\varepsilon$ is concentrated at the Fermi energy and integrates to one, so premise 1 allows $\mathbf V$ and $\mathbf p$ to be evaluated there. Since $\nabla_{\mathbf p}f_0=\mathbf V\,\partial f_0/\partial\varepsilon$, first order in the field and in $\chi$ gives

$$\partial_t\chi+v_F\hat{\mathbf n}\cdot\nabla\chi+e v_F\,\mathbf E\cdot\hat{\mathbf n}=C[\chi]. \tag{1}$$

The operator $C$ is linear and acts on functions of direction. By premise 3, each angular harmonic of order $l$ is an eigenfunction:

$$C[\chi_l]=-\gamma_l\chi_l,\qquad \gamma_l=\frac1{\tau_l}\quad(l\ge1).$$

Number conservation gives $\gamma_0=0$. On the Fermi surface momentum is $p_F\hat{\mathbf n}$, a first harmonic, so electron-electron collisions contribute nothing to $\gamma_1$. Hence $\gamma_1=1/\tau_{mr}$, the momentum-relaxation rate.

Both kinds of collision damp the second harmonic. Their collision operators add, so

$$\frac1{\tau_2}=\frac1{\tau_{2,ee}}+\frac1{\tau_{2,mr}}. \tag{2}$$

The last term depends on the angular form of the momentum-relaxing collisions. For elastic scattering in two dimensions with rate $w(\phi)=w(-\phi)$ per unit angle,

$$\gamma_l^{mr}=\int_0^{2\pi}w(\phi)\,(1-\cos l\phi)\,d\phi .$$

- If $w$ is constant, all harmonics with $l\ge1$ decay at the same rate. Then $\tau_{2,mr}=\tau_{mr}$ and $1/\tau_2=1/\tau_{2,ee}+1/\tau_{mr}$. The same holds for direction-independent scattering in three dimensions, because the in-scattering term averages every such harmonic to zero.
- In the linear-band model of graphene, the states have two-component amplitudes $(1,e^{i\theta})/\sqrt2$. A scalar scatterer that is short-ranged on the scale $1/k_F$ but does not mix valleys has $w\propto|1+e^{i\phi}|^2/4=(1+\cos\phi)/2$. The integral is then proportional to $\pi/2$ for $l=1$ and to $\pi$ for every $l\ge2$, so $1/\tau_{2,mr}=2/\tau_{mr}$.

### Density, velocity and angular averages

Let $\langle\cdots\rangle$ be the average over directions and $N_0$ the density of states at the Fermi energy, with all degeneracies included. The density $n$ is proportional to $p_F^d$, and $dE_F=v_F\,dp_F$, so

$$N_0=\frac{dn}{dE_F}=\frac{d\,n}{p_Fv_F}. \tag{3}$$

The density change is $\delta n=N_0\langle\chi\rangle$. The drift velocity $\mathbf v$ is defined by the particle current, $n\mathbf v=N_0v_F\langle\hat{\mathbf n}\chi\rangle$. With (3) this becomes $\mathbf v=(d/p_F)\langle\hat{\mathbf n}\chi\rangle$.

Separate the harmonics, with summation over repeated indices:

$$\chi=\chi_0+p_F n_iv_i+Q_{ij}n_in_j+\chi_3+\cdots,\qquad Q_{ij}=Q_{ji},\quad Q_{ii}=0. \tag{4}$$

The first-harmonic coefficient reproduces the definition of $\mathbf v$, because isotropy requires

$$\langle n_in_j\rangle=\frac{\delta_{ij}}d,\qquad
\langle n_in_jn_kn_l\rangle=\frac{\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}}{d(d+2)}. \tag{5}$$

The prefactors follow by contracting indices and using $n_in_i=1$. Averages of an odd number of components vanish.

### Zeroth and first moments

Averaging (1) over directions gives $\partial_t\chi_0+(v_Fp_F/d)\nabla\cdot\mathbf v=0$. Multiplication by $N_0$ turns this into the continuity equation

$$\partial_t\delta n+n\nabla\cdot\mathbf v=0 .$$

Next multiply (1) by $n_i$ and average:

$$\frac{p_F}{d}\partial_tv_i+v_F\partial_j\langle n_in_j\chi\rangle+\frac{ev_F}{d}E_i=-\frac{p_F}{d}\frac{v_i}{\tau_{mr}} .$$

From (4) and (5), with $Q_{kk}=0$,

$$\langle n_in_j\chi\rangle=\frac{\chi_0}{d}\delta_{ij}+\frac{2Q_{ij}}{d(d+2)} .$$

Harmonics with $l\ge3$ are orthogonal to $n_in_j$ and do not contribute. Multiplying the moment equation by $d/p_F$ and using $m=p_F/v_F$ gives

$$\partial_tv_i=-\frac{eE_i}{m}-\frac{\partial_i\chi_0}{m}-\frac{2}{(d+2)m}\partial_jQ_{ij}-\frac{v_i}{\tau_{mr}}. \tag{6}$$

The second term on the right is the pressure force. The change in momentum flux is $\delta\Pi_{ij}=N_0p_Fv_F\langle n_in_j\chi\rangle$. By (3), its isotropic part is $n\chi_0\delta_{ij}$, so $\delta P=n\chi_0$. To first order, $\partial_i\chi_0/m=\partial_iP/(nm)$.

### Second moment and closure

Multiply (1) by $n_in_j-\delta_{ij}/d$ and average. The field term is odd in $\hat{\mathbf n}$ and vanishes. The streaming term raises or lowers $l$ by one, so it connects the second harmonic to the first and third. The first-harmonic part is

$$v_Fp_F\,\partial_k\left[\frac{\delta_{ij}v_k+\delta_{ik}v_j+\delta_{jk}v_i}{d(d+2)}-\frac{\delta_{ij}v_k}{d^2}\right]
=\frac{v_Fp_F}{d(d+2)}S_{ij},$$

$$S_{ij}=\partial_iv_j+\partial_jv_i-\frac2d\delta_{ij}\nabla\cdot\mathbf v .$$

The third harmonic is driven by gradients of the second, so its size is of order $v_F\tau_3Q/L$. Its return term in the second-moment equation is of order $v_F^2\tau_3Q/L^2$, which premise 5 makes small against $Q/\tau_2$. Dropping it truncates the hierarchy:

$$\partial_tQ_{ij}+\frac{v_Fp_F}{2}S_{ij}=-\frac{Q_{ij}}{\tau_2}.$$

Since $\omega\tau_2\ll1$, the time derivative is also dropped, and

$$Q_{ij}=-\frac{v_Fp_F\tau_2}{2}S_{ij}. \tag{7}$$

The divergence of the strain tensor is

$$\partial_jS_{ij}=\nabla^2v_i+\left(1-\frac2d\right)\partial_i(\nabla\cdot\mathbf v).$$

Substituting (7) into (6) gives the linearised electron Navier–Stokes equation:

$$\boxed{\partial_t\mathbf v=-\frac{e\mathbf E}{m}-\frac{\nabla P}{nm}+\nu\nabla^2\mathbf v+\left(1-\frac2d\right)\nu\nabla(\nabla\cdot\mathbf v)-\frac{\mathbf v}{\tau_{mr}},\qquad \nu=\frac{v_F^2\tau_2}{d+2}} \tag{8}$$

Thus $\nu=v_F^2\tau_2/4$ in two dimensions and $\nu=v_F^2\tau_2/5$ in three. The compressive viscous term vanishes identically for $d=2$, and it vanishes for $d=3$ when $\nabla\cdot\mathbf v=0$. The dynamic viscosity is $\eta=nm\nu$. The convective term $(\mathbf v\cdot\nabla)\mathbf v$ is of second order and is absent by premise 2.

### Gurzhi length

Consider steady flow $v_x(y)$ with uniform $E_x$ and no pressure gradient along $x$. Equation (8) reduces to

$$\nu v_x''-\frac{v_x}{\tau_{mr}}=\frac{eE_x}{m}.$$

Its homogeneous solutions are $e^{\pm y/D}$, with the viscous, or Gurzhi, length

$$D=\sqrt{\nu\tau_{mr}}=v_F\sqrt{\frac{\tau_2\tau_{mr}}{d+2}}. \tag{9}$$

For a channel of width $W$, add the premise of no slip, $v_x(\pm W/2)=0$. The solution is

$$v_x(y)=-\frac{eE_x\tau_{mr}}{m}\left[1-\frac{\cosh(y/D)}{\cosh(W/2D)}\right].$$

Averaging over $y$ gives the ratio of the mean velocity to its value without viscosity:

$$\mathcal R=1-\frac{2D}{W}\tanh\frac{W}{2D}. \tag{10}$$

### Effect of the higher harmonics on the decay length

In two dimensions the truncation can be checked when all harmonics with $l\ge2$ share one rate $\gamma=1/\tau_2$. Let $\theta$ be the angle of $\hat{\mathbf n}$ from the $x$ axis. For a steady, source-free shear mode, take

$$\chi=e^{-y/\lambda}\left(C_1\cos\theta+C_2\sin2\theta-C_3\cos3\theta-C_4\sin4\theta+\cdots\right),$$

with the signs continuing in pairs. The streaming operator is $v_F\sin\theta\,\partial_y$. Product formulas such as $\sin\theta\sin2\theta=(\cos\theta-\cos3\theta)/2$ turn (1) into

$$\gamma_1C_1=sC_2,\qquad \gamma C_l=s(C_{l-1}+C_{l+1})\quad(l\ge2),\qquad s=\frac{v_F}{2\lambda}.$$

Setting $C_3=0$ gives $s^2=\gamma_1\gamma$, which is $\lambda=D$. Without truncation, try $C_l=C_1r^{l-1}$ with $|r|<1$. The two relations become $\gamma_1=sr$ and $\gamma r=s(1+r^2)$. Eliminating $s$ gives $r^2=\gamma_1/(\gamma-\gamma_1)$, which is below one when $\gamma>2\gamma_1$. Then $s^2=\gamma_1(\gamma-\gamma_1)$, and

$$\lambda=\frac{D}{\sqrt{1-\tau_2/\tau_{mr}}}. \tag{11}$$

In this one-rate model, the truncated decay length is therefore recovered as $\tau_2/\tau_{mr}\to0$.

### Illustration: monolayer graphene

Take a model graphene sheet with a linear band, fourfold spin and valley degeneracy, electron density 10¹² cm$^{-2}$ and temperature 200 K. The assumed parameters are $v_F=$ 10⁶ m/s, $\tau_{2,ee}=$ 0.5 ps and $\tau_{mr}=$ 3 ps at this temperature. Momentum relaxation is assumed to come from the short-range scalar scatterers described above. Electron-electron collisions are assumed to damp all harmonics with $l\ge2$ at one rate, so (11) applies.

Fourfold degeneracy gives $n=k_F^2/\pi$. Hence $E_F=\hbar v_F\sqrt{\pi n}=$ 117 meV and $k_BT/E_F=$ 0.148, the parameter in which premise 1 keeps the leading order. The mass is $m=\hbar k_F/v_F=$ 0.0205 electron masses.

For these scatterers, (2) gives

$$\frac1{\tau_2}=\frac1{\tau_{2,ee}}+\frac2{\tau_{mr}},$$

so $\tau_2=$ 0.375 ps. The remaining results are:

| Quantity | Formula | Value |
|---|---|---|
| Kinematic viscosity | $\nu=v_F^2\tau_2/4$ | 0.0938 m²/s |
| Gurzhi length | $D=\sqrt{\nu\tau_{mr}}$ | 530 nm |
| Decay length with all harmonics | equation (11) | 567 nm |
| Velocity ratio for $W=$ 5000 nm | equation (10) | 0.788 |

Keeping all harmonics lengthens the decay length by 6.9 percent in this model. With no-slip edges, viscosity lowers the mean velocity in the channel by 21.2 percent according to the truncated equation.